**Scalar 2p energies from four spin-free forms of the Dirac equation**

The program treats one electron in the field of a point nucleus of charge $Z$, in Rydberg units with $c=2/\alpha$, where $\alpha$ is the fine-structure constant. It deletes spin from the modified Dirac, regular, eliminated and decoupled forms and compares the resulting 2p levels. It asserts that the modified Dirac and regular forms reproduce the Sommerfeld 2p energies when spin is kept, and that the modified Dirac, regular and eliminated forms keep the Dirac 1s energy when spin is deleted. Two independent matrix expressions are asserted to give the coefficient $\frac49(1-\ln2)$ of the leading gap $Z^6/c^4$. The gaps of the eliminated and decoupled levels above the modified Dirac level, extrapolated from light ions, are asserted to approach this law within 4% and 10%; the output gives 0.992 of the law for both. Further assertions cover the spin-average identities, basis convergence, that the eliminated level lies above the modified Dirac and regular levels, and that the decoupled level lies above the weighted Dirac mean. At $Z=80$ the scalar 2p levels run from −1687.3 Ry (modified Dirac) to −1681.7 Ry (eliminated), a spread of 5.6 Ry or 76 eV.

## Verification by program

```python
"""Deleting spin from equivalent forms of the Dirac equation gives different
scalar energies for l > 0, but the same energies for s levels.

Rydberg units: hbar = 1, m = 1/2, e^2 = 2, c = 2/alpha; V = -2Z/r.
Energies exclude the rest energy. The small component is written as
chi = (f/c) sigma.p X, with phi the large component and f a chosen function:
  f = 1              modified Dirac form
  f = 1/(1-V/c^2)    regular form
  f = 1/(1+(E-V)/c^2) elimination of the small component
The decoupled form is block-diagonalized with spin and then spin-averaged.
Result under test for 2p: the eliminated and decoupled levels lie above the
modified Dirac level by (1-ln 2) Z^6 alpha^4 / 36 Ry at leading order.
"""
import numpy as np
from scipy.linalg import eigh, cholesky, cho_factor, cho_solve, svd
from scipy.constants import fine_structure as alpha, physical_constants

c = 2.0 / alpha
RY_EV = physical_constants["Rydberg constant times hc in eV"][0]


class RadialBasis:
    """Functions u = r^(l+1) exp(-zeta r), integrated on a logarithmic grid.

    The exponents form a geometric series through Z/2. Its ratio must be
    small enough to describe decay constants lying between two exponents.
    """

    def __init__(self, Z, l, kmin=-11, kmax=40, ratio=1.4):
        self.Z, self.l = Z, l
        zeta = 0.5 * Z * ratio ** np.arange(kmin, kmax + 1)
        x = np.linspace(np.log(1e-7 / zeta[-1]), np.log(45 / zeta[0]), 2200)
        self.r = np.exp(x)
        self.weight = self.r * (x[1] - x[0])
        r = self.r[:, None]
        u = r ** (l + 1) * np.exp(-zeta * r)
        u /= np.sqrt(self.weight @ u**2)
        self.u, self.du, self.u_over_r = u, ((l + 1) / r - zeta) * u, u / r
        self.V = -2 * Z / self.r
        self.one = np.ones_like(self.r)
        self.S = self.local(self.one)
        self.Vmat = self.local(self.V)

    def product(self, F, a):
        m = a.T @ ((self.weight * F)[:, None] * a)
        return 0.5 * (m + m.T)

    def local(self, F):
        return self.product(F, self.u)

    def kinetic(self, F, kappa=None):
        """Matrix of p.F p, or of sigma.p F sigma.p when kappa is given."""
        if kappa is None:
            return (self.product(F, self.du - self.u_over_r)
                    + self.l * (self.l + 1) * self.product(F, self.u_over_r))
        return self.product(F, self.du + kappa * self.u_over_r)


def rayleigh(H, M, v):
    """Energy of a computed state; its error is quadratic in that of v."""
    return (v @ H @ v) / (v @ M @ v)


def solve_form(b, f, kappa=None):
    """Positive-energy levels and large components for a chosen f."""
    n = len(b.S)
    coupling = b.kinetic(f, kappa)
    lower = b.kinetic(f**2 * (b.V / c**2 - 1), kappa)
    H = np.block([[b.Vmat, coupling], [coupling, lower]])
    M = np.zeros_like(H)
    M[:n, :n] = b.S
    M[n:, n:] = b.kinetic(f**2, kappa) / c**2
    d = 1 / np.sqrt(np.diag(M))
    H, M = H * np.outer(d, d), M * np.outer(d, d)
    E, C = eigh(H, M)
    E[n] = rayleigh(H, M, C[:, n])
    return E[n:], (d[:, None] * C)[:n, n:]


def regular_f(b):
    return 1 / (1 - b.V / c**2)


def eliminated_level(b):
    """Self-consistent level with f = 1/(1+(E-V)/c^2), spin deleted."""
    E = -b.Z**2 / (b.l + 1) ** 2
    for _ in range(12):
        E = solve_form(b, 1 / (1 + (E - b.V) / c**2))[0][0]
    return E


def decoupled_level(b):
    """Decouple with spin by the polar unitary, then average over spin."""
    L = cholesky(b.S, lower=True)
    h = np.zeros_like(b.S)
    for kappa, share in ((-b.l - 1, b.l + 1), (b.l, b.l)):
        if share:
            E, C = solve_form(b, b.one, kappa)
            left, _, right = svd(L.T @ C)
            Q = left @ right
            h += share / (2 * b.l + 1) * (Q * E) @ Q.T
    return np.linalg.eigvalsh(0.5 * (h + h.T))[0]


def scalar_levels(b):
    return {"modified": solve_form(b, b.one)[0][0],
            "regular": solve_form(b, regular_f(b))[0][0],
            "eliminated": eliminated_level(b),
            "decoupled": decoupled_level(b)}


def sommerfeld(Z, n, k):
    """Dirac level of a point nucleus; k = j + 1/2."""
    gamma = np.sqrt(k**2 - (Z * alpha) ** 2)
    ratio = Z * alpha / (n - k + gamma)
    return c**2 / 2 * (1 / np.sqrt(1 + ratio**2) - 1)


def leading_gap(Z):
    return (1 - np.log(2)) / 36 * Z**6 * alpha**4


Z = 80
p = RadialBasis(Z, 1)
dirac_half, dirac_three = sommerfeld(Z, 2, 1), sommerfeld(Z, 2, 2)

# With spin kept, different forms reproduce the same Dirac levels.
deviations = []
for f in (p.one, regular_f(p)):
    for kappa, reference in ((1, dirac_half), (-2, dirac_three)):
        deviations.append(abs(solve_form(p, f, kappa)[0][0] / reference - 1))
worst_dirac = max(deviations)
assert worst_dirac < 1e-6, deviations

# sigma.p sigma.p = p^2, and the spin average of sigma.p F sigma.p is p.F p.
for F in (p.one, regular_f(p)):
    target = p.kinetic(F)
    scale = np.sqrt(np.outer(np.diag(target), np.diag(target)))
    average = (2 * p.kinetic(F, -2) + p.kinetic(F, 1)) / 3
    assert np.max(abs(average - target) / scale) < 1e-9
T = p.kinetic(p.one)
scale = np.sqrt(np.outer(np.diag(T), np.diag(T)))
for kappa in (1, -2):
    assert np.max(abs(p.kinetic(p.one, kappa) - T) / scale) < 1e-9

# Spin deletion leaves the 1s level at its Dirac value in each form.
s = RadialBasis(Z, 0)
dirac_1s = sommerfeld(Z, 1, 1)
s_levels = (solve_form(s, s.one)[0][0], solve_form(s, regular_f(s))[0][0],
            eliminated_level(s))
worst_s = max(abs(E / dirac_1s - 1) for E in s_levels)
assert worst_s < 1e-6, (s_levels, dirac_1s)

# The 2p coefficient from the transverse norm and from spin-orbit matrices.
unit = RadialBasis(1, 1, kmin=-13)
i2p = 13  # this basis function is the nonrelativistic 2p function
g = -0.25 - unit.V
factor = cho_factor(unit.kinetic(unit.one))
column = unit.kinetic(g)[:, i2p]
transverse = (unit.kinetic(g**2)[i2p, i2p]
              - column @ cho_solve(factor, column))
so_column = unit.local(2 / unit.r**3)[:, i2p]
spin_orbit = 2 * so_column @ cho_solve(factor, so_column)
closed = 4 / 9 * (1 - np.log(2))
assert abs(transverse - closed) < 1e-4, transverse
assert abs(spin_orbit - closed) < 1e-4, spin_orbit

# Full levels of lighter ions approach the leading law. Corrections start at
# (Z alpha)^2 log(Z alpha) for elimination and at Z alpha for decoupling.
# The extrapolations remove the power (Z alpha)^2, and for decoupling also
# Z alpha; the tolerances cover the logarithmic terms that remain.
light = (10, 20, 40)
ratio_elim, ratio_dec = {}, {}
for q in light:
    b = RadialBasis(q, 1, kmin=-9, kmax=22, ratio=1.6)
    modified = solve_form(b, b.one)[0][0]
    ratio_elim[q] = (eliminated_level(b) - modified) / leading_gap(q)
    ratio_dec[q] = (decoupled_level(b) - modified) / leading_gap(q)
limit_elim = (4 * ratio_elim[10] - ratio_elim[20]) / 3
limit_dec = (8 * ratio_dec[10] - 6 * ratio_dec[20] + ratio_dec[40]) / 3
assert abs(limit_elim - 1) < 0.04, ratio_elim
assert abs(limit_dec - 1) < 0.10, ratio_dec

# Levels of the heavy ion, their ordering and basis convergence.
levels = scalar_levels(p)
other = scalar_levels(RadialBasis(Z, 1, kmin=-14, kmax=44, ratio=1.37))
change = {name: abs(levels[name] - other[name]) for name in levels}
for name in levels:
    assert change[name] < (1e-2 if name == "decoupled" else 1e-3), change
E_elim = levels["eliminated"]
direct = p.Vmat + p.kinetic(1 / (1 + (E_elim - p.V) / c**2))
state = eigh(direct, p.S)[1][:, 0]
assert abs(rayleigh(direct, p.S, state) - E_elim) < 2e-4
gap_mod = E_elim - levels["modified"]
gap_reg = E_elim - levels["regular"]
gap_dec = levels["decoupled"] - levels["modified"]
other_gap_reg = other["eliminated"] - other["regular"]
assert gap_mod > 0 and gap_reg > 0, levels
assert gap_reg < 0.01 * gap_mod, levels
assert abs(gap_reg - other_gap_reg) < 0.1 * gap_reg, (gap_reg, other_gap_reg)
mean = (2 * dirac_three + dirac_half) / 3
assert levels["decoupled"] > mean
assert abs(gap_dec) > 100 * change["decoupled"]

print(f"speed of light c = {c:.4f} Rydberg units")
print(f"nuclear charge Z = {Z}, Z*alpha = {Z*alpha:.5f}")
print(f"1 Ry = {RY_EV:.6f} eV")
print(f"nonrelativistic 2p = {-Z**2/4:.4f} Ry")
print(f"Dirac 2p1/2 = {dirac_half:.4f} Ry")
print(f"Dirac 2p3/2 = {dirac_three:.4f} Ry")
print(f"Dirac 2p splitting = {dirac_three-dirac_half:.4f} Ry")
print(f"weighted Dirac 2p mean = {mean:.4f} Ry")
for name, E in levels.items():
    print(f"scalar 2p, {name} = {E:.4f} Ry = {E*RY_EV:.2f} eV")
for name, E in levels.items():
    print(f"spin-orbit share, {name}: 2p1/2 {dirac_half-E:.4f} Ry, "
          f"2p3/2 {dirac_three-E:.4f} Ry")
for name, E in levels.items():
    print(f"{name} minus weighted mean = {E-mean:.4f} Ry")
print(f"eliminated minus modified = {gap_mod:.4f} Ry = {gap_mod*RY_EV:.2f} eV")
print(f"decoupled minus modified = {gap_dec:.4f} Ry = {gap_dec*RY_EV:.2f} eV")
print(f"eliminated minus regular = {gap_reg:.3e} Ry")
print(f"leading-law gap at Z=80 = {leading_gap(Z):.4f} Ry")
print(f"2p coefficient, closed form = {closed:.6f} (times Z^6/c^4 Ry)")
print(f"2p coefficient, transverse norm = {transverse:.6f}")
print(f"2p coefficient, spin-orbit matrix = {spin_orbit:.6f}")
for q in light:
    print(f"Z={q}: leading gap = {leading_gap(q):.4e} Ry; gap/law: "
          f"eliminated {ratio_elim[q]:.4f}, decoupled {ratio_dec[q]:.4f}")
print(f"extrapolated gap/law, eliminated = {limit_elim:.3f}")
print(f"extrapolated gap/law, decoupled = {limit_dec:.3f}")
print(f"Dirac 1s, Z=80 = {dirac_1s:.3f} Ry")
print(f"largest relative 1s deviation of scalar forms = {worst_s:.1e}")
print(f"largest relative 2p deviation with spin kept = {worst_dirac:.1e}")
print(f"largest basis change of scalar 2p = {max(change.values()):.1e} Ry")
print("no test failed")
```

Printed output:

```
speed of light c = 274.0720 Rydberg units
nuclear charge Z = 80, Z*alpha = 0.58379
1 Ry = 13.605693 eV
nonrelativistic 2p = -1600.0000 Ry
Dirac 2p1/2 = -1809.6956 Ry
Dirac 2p3/2 = -1635.6150 Ry
Dirac 2p splitting = 174.0806 Ry
weighted Dirac 2p mean = -1693.6418 Ry
scalar 2p, modified = -1687.2951 Ry = -22956.82 eV
scalar 2p, regular = -1681.6981 Ry = -22880.67 eV
scalar 2p, eliminated = -1681.6965 Ry = -22880.65 eV
scalar 2p, decoupled = -1683.4955 Ry = -22905.12 eV
spin-orbit share, modified: 2p1/2 -122.4005 Ry, 2p3/2 51.6801 Ry
spin-orbit share, regular: 2p1/2 -127.9975 Ry, 2p3/2 46.0831 Ry
spin-orbit share, eliminated: 2p1/2 -127.9990 Ry, 2p3/2 46.0815 Ry
spin-orbit share, decoupled: 2p1/2 -126.2001 Ry, 2p3/2 47.8805 Ry
modified minus weighted mean = 6.3467 Ry
regular minus weighted mean = 11.9438 Ry
eliminated minus weighted mean = 11.9453 Ry
decoupled minus weighted mean = 10.1464 Ry
eliminated minus modified = 5.5986 Ry = 76.17 eV
decoupled minus modified = 3.7996 Ry = 51.70 eV
eliminated minus regular = 1.535e-03 Ry
leading-law gap at Z=80 = 6.3362 Ry
2p coefficient, closed form = 0.136379 (times Z^6/c^4 Ry)
2p coefficient, transverse norm = 0.136379
2p coefficient, spin-orbit matrix = 0.136379
Z=10: leading gap = 2.4171e-05 Ry; gap/law: eliminated 0.9835, decoupled 0.8992
Z=20: leading gap = 1.5469e-03 Ry; gap/law: eliminated 0.9577, decoupled 0.8212
Z=40: leading gap = 9.9003e-02 Ry; gap/law: eliminated 0.9114, decoupled 0.7104
extrapolated gap/law, eliminated = 0.992
extrapolated gap/law, decoupled = 0.992
Dirac 1s, Z=80 = -7064.384 Ry
largest relative 1s deviation of scalar forms = 7.9e-11
largest relative 2p deviation with spin kept = 3.1e-09
largest basis change of scalar 2p = 1.1e-06 Ry
no test failed
```
